# Why nearly empty vacuum can disturb a GGA potential: a numerical check

```python
"""
Result under test: in near-empty space a GGA exchange potential need not be small.
Energy density f = -C n^(4/3) F(s), s = |n'| / (2 c n^(4/3)), c = (3 pi^2)^(1/3).
Potential v = df/dn - d(flux)/dz, flux = df/dn' = -(3/(8 pi)) F'(s) sign(n').
The flux has no density prefactor, so sign changes of n' caused by noise matter.
A threshold is consistent only if v is the derivative of the thresholded energy.
n: density (bohr^-3), z: position (bohr), v: potential (Ha), h: grid spacing (bohr).
Planar densities, spin-unpolarized exchange only, Hartree atomic units.
"""
import numpy as np
import sympy as sp
from scipy.constants import physical_constants
from pyscf.dft import libxc

HA_EV = physical_constants["Hartree energy in eV"][0]
C = 0.75 * (3 / np.pi) ** (1 / 3)
c = (3 * np.pi**2) ** (1 / 3)
MU, KAPPA_PBE, BETA = 0.2195149727645171, 0.804, 0.0042
C_SPIN = 1.5 * (3 / (4 * np.pi)) ** (1 / 3)


def f_lda(s):
    return np.ones_like(s), np.zeros_like(s)


def f_pbe(s):
    d = 1 + MU * s**2 / KAPPA_PBE
    return 1 + KAPPA_PBE - KAPPA_PBE / d, 2 * MU * s / d**2


def f_b88(s):
    dxds = 2 ** (1 / 3) * 2 * c
    x = dxds * s
    a = np.arcsinh(x)
    d = 1 + 6 * BETA * x * a
    slope_d = 6 * BETA * (a + x / np.sqrt(1 + x**2))
    b = BETA / C_SPIN
    return 1 + b * x**2 / d, dxds * b * (2 * x * d - x**2 * slope_d) / d**2


def parts(n, g, enhancement):
    """Energy density, its n-derivative and its n'-derivative."""
    s = np.abs(g) / (2 * c * n ** (4 / 3))
    F, dF = enhancement(s)
    e = -C * n ** (4 / 3) * F
    fn = -(4 / 3) * C * n ** (1 / 3) * (F - s * dF)
    return e, fn, -(3 / (8 * np.pi)) * dF * np.sign(g)


# ---- derivatives against the library functionals
n_test = np.repeat(np.logspace(-4, 0, 9), 7)
s_test = np.tile(np.array([0.1, 0.5, 1.0, 2.0, 5.0, 10.0, 20.0]), 9)
g_test = s_test * 2 * c * n_test ** (4 / 3)
rho = np.array([n_test, g_test, 0 * g_test, 0 * g_test])
for code, fun in (("PBE,", f_pbe), ("B88,", f_b88)):
    exc, vxc = libxc.eval_xc(code, rho, spin=0, deriv=1)[:2]
    e, fn, flux = parts(n_test, g_test, fun)
    assert np.allclose(e, n_test * exc, rtol=1e-5, atol=1e-12)
    assert np.allclose(fn, vxc[0], rtol=1e-5, atol=1e-9)
    assert np.allclose(flux, 2 * vxc[1] * g_test, rtol=1e-5, atol=1e-9)

# ---- symbolic PBE potential: smooth tail versus density minimum
N_LOW = 1e-9
ns, gs, zs = sp.symbols("n g z", positive=True)
s2 = gs**2 / (4 * c**2 * ns ** sp.Rational(8, 3))
f_sym = -C * ns ** sp.Rational(4, 3) * (
    1 + KAPPA_PBE - KAPPA_PBE / (1 + MU * s2 / KAPPA_PBE))


def symbolic_potential(profile):
    sub = {ns: profile, gs: sp.diff(profile, zs)}
    local = sp.diff(f_sym, ns).subs(sub, simultaneous=True)
    flux = sp.diff(f_sym, gs).subs(sub, simultaneous=True)
    return float((local - sp.diff(flux, zs)).subs(zs, 0).evalf())


v_tail = symbolic_potential(N_LOW * sp.exp(-zs))
v_min = symbolic_potential(N_LOW * sp.cosh(zs))
tail_formula = -(4 / 3) * (1 + KAPPA_PBE) * C * N_LOW ** (1 / 3)
min_formula = (-(4 / 3) * C * N_LOW ** (1 / 3)
               + 3 * MU / (8 * np.pi * c) * N_LOW ** (-1 / 3))
assert abs(v_tail / tail_formula - 1) < 0.01
assert abs(v_min / min_formula - 1) < 1e-6
s_tail = 1 / (2 * c * N_LOW ** (1 / 3))
spike_width = 2 * c * N_LOW ** (1 / 3)
print(f"PBE at n = {N_LOW:.0e} bohr^-3, |n'|/n or n''/n = 1 (a.u.)")
print(f" smooth tail: s = {s_tail:.1f}, v = {v_tail:.6f} Ha")
print(f" density minimum: v = {v_min:.4f} Ha")
print(f" distance from minimum to s = 1: {spike_width:.5f} bohr")

# ---- large-s laws of B88
LOG_GRAD = 3.0
_, fn1, flux1 = parts(np.array([N_LOW]), np.array([LOG_GRAD * N_LOW]), f_b88)
ell = np.arcsinh(2 ** (1 / 3) * LOG_GRAD / N_LOW ** (1 / 3))
fn_law = -(4 / 3) * C * N_LOW ** (1 / 3) - (2 / 9) * LOG_GRAD / ell**2
flux_law = (1 - 1 / ell) / (6 * ell)
assert abs(fn1[0] / fn_law - 1) < 0.03
assert abs(abs(flux1[0]) / flux_law - 1) < 0.03
print(f"B88 at n = {N_LOW:.0e} bohr^-3, |n'|/n = {LOG_GRAD:.0f} bohr^-1")
print(f" asinh x = {ell:.3f}")
print(f" df/dn = {fn1[0]:.6f} Ha, large-s law {fn_law:.6f} Ha")
print(f" |flux| = {abs(flux1[0]):.5f} Ha bohr, law {flux_law:.5f} Ha bohr")

# ---- grid, plane-wave basis and random orbital errors
L, N, M_MAX = 60.0, 240, 59
h = L / N
z = (np.arange(N) - N // 2) * h
k_half = 2 * np.pi * np.arange(N // 2 + 1) / L
k_half[-1] = 0.0  # the Nyquist term has no odd derivative on the grid
m = np.arange(-M_MAX, M_MAX + 1)
G = 2 * np.pi * m / L
DRAWS, K_POINTS, ETA = 20, 4, 1e-4
rng = np.random.default_rng(7)


def D(y):
    return np.fft.irfft(1j * k_half * np.fft.rfft(y), N)


def levels(v):
    vk = np.fft.fft(v) / N
    H = vk[(m[:, None] - m[None, :]) % N] + np.diag(G**2 / 2)
    return np.linalg.eigvalsh(H)


def orbital_errors():
    coef = np.zeros((K_POINTS, N // 2 + 1), complex)
    shape = (K_POINTS, M_MAX + 1)
    coef[:, :M_MAX + 1] = rng.normal(size=shape) + 1j * rng.normal(size=shape)
    r = np.fft.irfft(coef, N, axis=1)
    return r / np.sqrt(np.mean(r**2, axis=1, keepdims=True))


errors = [orbital_errors() for _ in range(DRAWS)]
KAPPA, N_PEAK = 0.5, 0.02
AREAL = 2 * N_PEAK / KAPPA
print(f"Grid: L = {L:.0f} bohr, {N} points, h = {h:.3f} bohr")
print(f" orbital cutoff = {G[-1]**2/2:.2f} Ha, {DRAWS} noise draws")
print(f" orbital error = {ETA:.0e} bohr^-1/2, "
      f"noise density = {AREAL*ETA**2:.1e} bohr^-3")

# ---- cell that contains only noise
print("Noise-only cell: mean df/dn, rms and largest |d flux/dz| (Ha)")
rms_flux = {}
mean_local = {}
for eta in (ETA, ETA / 100):
    for name, fun in (("LDA", f_lda), ("PBE", f_pbe), ("B88", f_b88)):
        loc, sq, top = [], [], []
        for r in errors:
            n = AREAL * eta**2 * np.mean(r**2, axis=0)
            _, fn, flux = parts(n, D(n), fun)
            dv = -D(flux)
            loc.append(fn.mean())
            sq.append(np.mean(dv**2))
            top.append(np.max(np.abs(dv)))
        rms_flux[name, eta] = np.sqrt(np.mean(sq))
        mean_local[name, eta] = np.mean(loc)
        print(f" error {eta:.0e} {name}: {np.mean(loc):.6f}, "
              f"{np.sqrt(np.mean(sq)):.5f}, {max(top):.4f}")
assert rms_flux["B88", ETA / 100] > 0.5 * rms_flux["B88", ETA]
assert mean_local["LDA", ETA / 100] / mean_local["LDA", ETA] < 0.05
assert rms_flux["PBE", ETA] < 0.5 * rms_flux["B88", ETA]

shift_flux, shift_law, shift_full, local_mean, s_med, lg_med = [], [], [], [], [], []
for r in errors:
    n = AREAL * ETA**2 * np.mean(r**2, axis=0)
    g = D(n)
    _, fn, flux = parts(n, g, f_b88)
    a_k = np.fft.fft(flux) / N
    shift_flux.append(levels(-D(flux))[0])
    shift_law.append(-2 * np.sum(np.abs(a_k[m[m != 0] % N]) ** 2))
    shift_full.append(levels(fn - D(flux))[0])
    local_mean.append(fn.mean())
    s_med.append(np.median(np.abs(g) / (2 * c * n ** (4 / 3))))
    lg_med.append(np.median(np.abs(g) / n))
sf, sl, st, lm = map(np.mean, (shift_flux, shift_law, shift_full, local_mean))
assert abs(sf / sl - 1) < 0.05
assert abs(st / (lm + sl) - 1) < 0.10
print(f" median s = {np.mean(s_med):.0f}, "
      f"median |n'|/n = {np.mean(lg_med):.2f} bohr^-1")
print(f" B88 lowest level, flux part only: {sf:.6f} Ha, law {sl:.6f} Ha")
print(f" B88 lowest level, full: {st:.6f} Ha = {st*HA_EV:.4f} eV")

# ---- thresholds on a thin model slab
N_CUT, N_LO, N_HI = 1e-6, 1e-7, 1e-5
RULES = ("none", "local only", "sharp all", "smooth", "slope dropped")


def treated(n, rule):
    e, fn, flux = parts(n, D(n), f_b88)
    if rule in ("local only", "sharp all"):
        keep = (n > N_CUT).astype(float)
        e, fn = keep * e, keep * fn
        if rule == "sharp all":
            flux = keep * flux
    elif rule in ("smooth", "slope dropped"):
        width = np.log(N_HI / N_LO)
        u = np.clip(np.log(n / N_LO) / width, 0, 1)
        w = u**3 * (10 - 15 * u + 6 * u**2)
        dw = 30 * u**2 * (1 - u) ** 2 / (width * n)
        fn = w * fn + (dw * e if rule == "smooth" else 0)
        e, flux = w * e, w * flux
    return e, fn - D(flux), flux


phi = np.sqrt(KAPPA / 2) / np.cosh(KAPPA * z)
n_clean = AREAL * phi**2
print(f"Slab: peak density {N_PEAK} bohr^-3, kappa = {KAPPA} bohr^-1")
print(f" sharp cut {N_CUT:.0e}, switch {N_LO:.0e} to {N_HI:.0e} bohr^-3")

# potential against the finite-difference derivative of the same energy
bump = np.exp(-((np.abs(z) - 12) / 1.5) ** 2)
t = 3e-3
print("Relative error of v as derivative of the B88 energy")
for rule in RULES:
    e_plus = treated(n_clean * (1 + t * bump), rule)[0]
    e_minus = treated(n_clean * (1 - t * bump), rule)[0]
    numeric = h * np.sum(e_plus - e_minus) / (2 * t)
    predicted = h * np.sum(treated(n_clean, rule)[1] * n_clean * bump)
    mismatch = abs(predicted / numeric - 1)
    print(f" {rule}: {mismatch:.1e}")
    if rule in ("local only", "slope dropped"):
        assert mismatch > 0.05
    else:
        assert mismatch < 1e-3

# spike made by the sharp edge of the flux
flux_sharp = treated(n_clean, "sharp all")[2]
edge = np.where(n_clean > N_CUT)[0][-1]
edge_spike = abs(D(flux_sharp)[edge + 1])
edge_law = abs(flux_sharp[edge]) * np.log(2) / h
assert abs(edge_spike / edge_law - 1) < 0.05
print(f"Sharp edge: |flux| = {abs(flux_sharp[edge]):.5f} Ha bohr, "
      f"spike {edge_spike:.5f} Ha, law {edge_law:.5f} Ha")

# levels: the fixed part makes the clean switched case the sech^2 well
v_ref = treated(n_clean, "smooth")[1]
fixed = -KAPPA**2 / np.cosh(KAPPA * z) ** 2 - v_ref
outside = np.abs(z) > 8
noisy = [AREAL * np.mean((phi + ETA * r) ** 2, axis=0) for r in errors]
deviation, d_empty, d_occ = {}, {}, {}
print("B88 slab levels, clean -> mean noisy (Ha); empty = mean of lowest two")
for rule in RULES[:4]:
    clean = levels(fixed + treated(n_clean, rule)[1])
    if rule == "smooth":
        assert abs(clean[0] + KAPPA**2 / 2) < 1e-5
    occ, emp, dev = [], [], []
    for n in noisy:
        v = treated(n, rule)[1]
        ev = levels(fixed + v)
        occ.append(ev[0])
        emp.append(ev[1:3].mean())
        dev.append(np.max(np.abs(v - v_ref)[outside]))
    deviation[rule] = np.mean(dev)
    d_occ[rule] = np.mean(occ) - clean[0]
    d_empty[rule] = np.mean(emp) - clean[1:3].mean()
    print(f" {rule}: occupied {clean[0]:.6f} -> {np.mean(occ):.6f}, "
          f"empty {clean[1:3].mean():.6f} -> {np.mean(emp):.6f}")
    print(f"  noise shift of empty {d_empty[rule]:.2e} Ha "
          f"({1000*HA_EV*d_empty[rule]:.2f} meV), "
          f"of occupied {d_occ[rule]:.1e} Ha")
    print(f"  largest potential deviation for |z| > 8 bohr: "
          f"{deviation[rule]:.5f} Ha")
assert abs(d_occ["none"]) < 0.05 * abs(d_empty["none"])
assert abs(d_empty["smooth"]) < 0.1 * abs(d_empty["none"])
assert deviation["local only"] > 0.5 * deviation["none"]
assert deviation["smooth"] < 0.1 * deviation["none"]
assert deviation["smooth"] < 0.25 * deviation["sharp all"]
print("no test failed")
```

Output:

```
PBE at n = 1e-09 bohr^-3, |n'|/n or n''/n = 1 (a.u.)
 smooth tail: s = 161.6, v = -0.001776 Ha
 density minimum: v = 8.4688 Ha
 distance from minimum to s = 1: 0.00619 bohr
B88 at n = 1e-09 bohr^-3, |n'|/n = 3 bohr^-1
 asinh x = 8.931
 df/dn = -0.009237 Ha, large-s law -0.009344 Ha
 |flux| = 0.01658 Ha bohr, law 0.01657 Ha bohr
Grid: L = 60 bohr, 240 points, h = 0.250 bohr
 orbital cutoff = 19.09 Ha, 20 noise draws
 orbital error = 1e-04 bohr^-1/2, noise density = 8.0e-10 bohr^-3
Noise-only cell: mean df/dn, rms and largest |d flux/dz| (Ha)
 error 1e-04 LDA: -0.000864, 0.00000, 0.0000
 error 1e-04 PBE: -0.001551, 0.01350, 0.1395
 error 1e-04 B88: -0.009483, 0.13373, 0.4117
 error 1e-06 LDA: -0.000040, 0.00000, 0.0000
 error 1e-06 PBE: -0.000072, 0.00178, 0.0681
 error 1e-06 B88: -0.005025, 0.10125, 0.3135
 median s = 485, median |n'|/n = 2.70 bohr^-1
 B88 lowest level, flux part only: -0.000231 Ha, law -0.000230 Ha
 B88 lowest level, full: -0.009819 Ha = -0.2672 eV
Slab: peak density 0.02 bohr^-3, kappa = 0.5 bohr^-1
 sharp cut 1e-06, switch 1e-07 to 1e-05 bohr^-3
Relative error of v as derivative of the B88 energy
 none: 2.1e-08
 local only: 3.0e+00
 sharp all: 3.2e-07
 smooth: 2.9e-07
 slope dropped: 7.7e-01
Sharp edge: |flux| = 0.02523 Ha bohr, spike 0.06943 Ha, law 0.06995 Ha
B88 slab levels, clean -> mean noisy (Ha); empty = mean of lowest two
 none: occupied -0.125000 -> -0.125001, empty -0.000615 -> -0.003983
  noise shift of empty -3.37e-03 Ha (-91.65 meV), of occupied -9.3e-07 Ha
  largest potential deviation for |z| > 8 bohr: 0.30305 Ha
 local only: occupied -0.125000 -> -0.125001, empty 0.002722 -> 0.002535
  noise shift of empty -1.87e-04 Ha (-5.10 meV), of occupied -9.2e-07 Ha
  largest potential deviation for |z| > 8 bohr: 0.30818 Ha
 sharp all: occupied -0.124999 -> -0.125000, empty 0.002629 -> 0.002640
  noise shift of empty 1.01e-05 Ha (0.27 meV), of occupied -9.1e-07 Ha
  largest potential deviation for |z| > 8 bohr: 0.07956 Ha
 smooth: occupied -0.125000 -> -0.125001, empty 0.001573 -> 0.001573
  noise shift of empty 3.70e-07 Ha (0.01 meV), of occupied -9.3e-07 Ha
  largest potential deviation for |z| > 8 bohr: 0.00186 Ha
no test failed
```
